# The Landau-Khalatnikov Sound Attenuation Peak Below a Second-Order Ferroelectric Transition: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Landau-Khalatnikov sound attenuation below a second-order ferroelectric transition.

Free energy per volume, with D = Tc - T > 0 the distance below the transition:
  F = -a D P^2/2 + beta P^4/4 + e.C.e/2 - P^2 q.e ,   L dP/dt = -dF/dP
P polarization, e three normal strains, C stiffness, q electrostriction,
L kinetic coefficient, rho density. Sound runs along strain 1, normal to P.
Result under test, with beta_f = beta - 2 q.C^-1.q, r = 1 - 2 q1^2/(beta C11),
tau = L beta_f/(2 beta a D), v = sqrt(C11/rho):
  at fixed omega, Im k peaks in temperature at
  omega tau = r sqrt((3+r)/(1+3r)), which tends to 1 for weak coupling,
  with height (omega/v) (1-r) / (2 sqrt(2 r (1+r))).
"""
from collections import namedtuple
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import minimize_scalar, root

Material = namedtuple("Material", "a beta C q L rho")


def beta_free(m):
    return m.beta - 2 * m.q @ np.linalg.solve(m.C, m.q)


def stiffness_ratio(m):
    return 1 - 2 * m.q[0]**2 / (m.beta * m.C[0, 0])


def fast_speed(m):
    return np.sqrt(m.C[0, 0] / m.rho)


def relaxation_time(m, distance):
    return m.L * beta_free(m) / (2 * m.beta * m.a * distance)


def wavenumber(m, distance, omega, added=0.0, added_per_P2=0.0):
    """Complex k; the 'added' terms stiffen the polarization beyond the model."""
    P2 = m.a * distance / beta_free(m)
    curvature = 2 * m.beta * P2 + added + added_per_P2 * P2
    c = m.C[0, 0] - 4 * m.q[0]**2 * P2 / (curvature - 1j * omega * m.L)
    return omega * np.sqrt(m.rho / c)


def peak_omega_tau(r):
    return r * np.sqrt((3 + r) / (1 + 3 * r))


def peak_distance(m, omega):
    x = peak_omega_tau(stiffness_ratio(m))
    return omega * m.L * beta_free(m) / (2 * m.beta * m.a * x)


def peak_height(m, omega):
    r = stiffness_ratio(m)
    return omega / fast_speed(m) * (1 - r) / (2 * np.sqrt(2 * r * (1 + r)))


def search_peak(m, omega, **extra):
    """Temperature peak found by numerical maximization."""
    guess = np.log(omega * m.L / m.a)
    scale = omega / fast_speed(m)
    found = minimize_scalar(
        lambda s: -wavenumber(m, np.exp(s), omega, **extra).imag / scale,
        bounds=(guess - 6, guess + 5), method="bounded",
        options={"xatol": 1e-9})
    return np.exp(found.x), -found.fun * scale


def polar_force(m, distance, P, strain_coupling):
    """dF/dP, where strain_coupling = q.e"""
    return -m.a * distance * P + m.beta * P**3 - 2 * strain_coupling * P


def rest_state(m, distance):
    """Stress-free equilibrium from the force equations themselves."""
    def forces(s):
        return np.append(polar_force(m, distance, s[0], m.q @ s[1:]),
                         m.C @ s[1:] - m.q * s[0]**2)
    P = 1.3 * np.sqrt(m.a * distance / m.beta)
    start = np.append(P, np.linalg.solve(m.C, m.q) * P**2)
    solution = root(forces, start, tol=1e-13)
    assert np.max(np.abs(forces(solution.x))) < 1e-10
    return solution.x


def simulate_wave(m, distances, omega):
    """Nonlinear time-domain wave driven at one end; returns measured k."""
    per_wave, per_period, cells, periods = 50, 120, 600, 14
    dx = 2 * np.pi * fast_speed(m) / omega / per_wave
    dt = 2 * np.pi / omega / per_period
    rest = np.array([rest_state(m, d) for d in distances])
    D = np.array(distances)[:, None]
    P = np.repeat(rest[:, :1], cells, axis=1)
    e = np.repeat(rest[:, 1:2], cells, axis=1)
    lateral = (rest[:, 2:] @ m.q[1:])[:, None]
    v = np.zeros((len(distances), cells + 1))
    signal = np.zeros(v.shape, complex)

    def rate(P, e):
        return -polar_force(m, D, P, m.q[0] * e + lateral) / m.L

    for step in range(periods * per_period):
        t = (step + 0.5) * dt
        stress = m.C[0, 0] * e - m.q[0] * P**2
        v[:, 1:-1] += dt / m.rho * np.diff(stress, axis=1) / dx
        ramp = np.sin(np.pi / 2 * min(1.0, t * omega / (4 * np.pi)))**2
        v[:, 0] = 1e-5 * ramp * np.sin(omega * t)
        e_new = e + dt * np.diff(v, axis=1) / dx
        slope = rate(P, e)
        P = P + dt / 2 * (slope + rate(P + dt * slope, e_new))
        e = e_new
        if step >= (periods - 2) * per_period:
            signal += v * np.exp(1j * omega * t)
    part = signal[:, per_wave:3 * per_wave]
    x = dx * np.arange(part.shape[1])
    phase = np.unwrap(np.angle(part), axis=1)
    return np.array([np.polyfit(x, p, 1)[0] - 1j * np.polyfit(x, g, 1)[0]
                     for p, g in zip(phase, np.log(np.abs(part)))])


# ---- Tests on a strongly coupled dimensionless material ----
toy = Material(1.0, 1.0, 2 * np.eye(3) + np.ones((3, 3)),
               np.array([0.775, -0.2, 0.1]), 1.0, 1.0)
for distance in (0.05, 0.3, 1.0):
    state = rest_state(toy, distance)
    assert abs(state[0]**2 * beta_free(toy) / (toy.a * distance) - 1) < 1e-7
    h = 1e-4 * state[0]
    up, down = (polar_force(toy, distance, state[0] + s * h, toy.q @ state[1:])
                for s in (1, -1))
    decay_rate = (up - down) / (2 * h) / toy.L
    assert abs(decay_rate * relaxation_time(toy, distance) - 1) < 1e-6

# Rows: the temperature where omega tau = 1, then points around the exact peak.
toy_r = stiffness_ratio(toy)
factors = np.array([peak_omega_tau(toy_r), 0.8, 1.0, 1.25, 1.6])
toy_distances = factors * peak_distance(toy, 1.0)
measured = simulate_wave(toy, toy_distances, 1.0)
expected = wavenumber(toy, toy_distances, 1.0)
sim_error_re = np.max(np.abs(measured.real / expected.real - 1))
sim_error_im = np.max(np.abs(measured.imag / expected.imag - 1))
# Second-order grid: 50 cells per wavelength leave errors of some 0.1 percent.
assert sim_error_re < 5e-3 and sim_error_im < 5e-3
assert np.argmax(measured.imag) == 2
assert abs(measured.imag[2] / peak_height(toy, 1.0) - 1) < 5e-3

# Closed peak formulas against numerical maximization, weak to strong coupling.
for q1 in (0.1, 0.1732, 0.5, 0.8, 1.0):
    m = toy._replace(q=np.array([q1, 0.0, 0.0]))
    r = stiffness_ratio(m)
    d, height = search_peak(m, 1.0)
    assert abs(relaxation_time(m, d) / peak_omega_tau(r) - 1) < 1e-5
    assert abs(height / peak_height(m, 1.0) - 1) < 1e-8
    if 1 - r < 0.03:
        assert abs(relaxation_time(m, d) - (1 - 0.75 * (1 - r))) < 1e-4
        weak = (1 - r) / (4 * fast_speed(m))
        assert abs(height / weak - 1) < 1.5 * (1 - r)
    # Fixed temperature: Im k rises and saturates; Im k/Re k has the peak.
    tau = relaxation_time(m, 0.3)
    sweep = np.geomspace(0.01, 100, 400) / tau
    loss = wavenumber(m, 0.3, sweep).imag
    assert np.all(np.diff(loss) > 0)
    assert abs(loss[-1] * 2 * fast_speed(m) * tau / (1 - r) - 1) < 1e-3

    def minus_loss_per_wave(s):
        k = wavenumber(m, 0.3, np.exp(s) / tau)
        return -k.imag / k.real
    best = minimize_scalar(minus_loss_per_wave, bounds=(-3, 3),
                           method="bounded", options={"xatol": 1e-9})
    assert abs(np.exp(best.x) / np.sqrt(r) - 1) < 1e-5

# Depolarizing field of a plane wave at angle psi to the polar axis y.
x, y, k, psi, eps, p, f = sp.symbols("x y k psi eps p f", positive=True)
wave = sp.exp(sp.I * k * (x * sp.sin(psi) + y * sp.cos(psi)))
phi = f * wave
gauss = (-eps * (sp.diff(phi, x, 2) + sp.diff(phi, y, 2))
         + sp.diff(p * wave, y)) / wave
amplitude = sp.solve(sp.simplify(gauss), f)[0]
field = -sp.diff(amplitude * wave, y) / (p * wave)
assert sp.simplify(field + sp.cos(psi)**2 / eps) == 0

# Curvature at equilibrium with a sixth-order term gamma P^6/6.
al, be, ga, z = sp.symbols("al be ga z", positive=True)
energy = al * z**2 / 2 + be * z**4 / 4 + ga * z**6 / 6
al_rest = sp.solve(sp.diff(energy, z), al)[0]
curv = sp.diff(energy, z, 2).subs(al, al_rest)
assert sp.simplify(curv - 2 * be * z**2 - 4 * ga * z**4) == 0

# ---- Worked example: rough regime of triglycine sulfate, SI units ----
Tc, curie = 322.0, 3200.0
crystal = Material(1 / (const.epsilon_0 * curie), 1.1e12,
                   1e10 * (2 * np.eye(3) + np.ones((3, 3))),
                   1e10 * np.array([4.0, -3.0, 1.0]), 2e-3, 1700.0)
heat, conductivity, eps_rel = 2.5e6, 0.6, 5.0
gradient, sextic, cutoff = 2e-9, 5e14, 5e9
omega = 2 * np.pi * 1e9
dB_cm = 20 * np.log10(np.e) / 100
r, bf, v = stiffness_ratio(crystal), beta_free(crystal), fast_speed(crystal)
D, height = peak_distance(crystal, omega), peak_height(crystal, omega)
D_num, height_num = search_peak(crystal, omega)
assert abs(D_num / D - 1) < 1e-5 and abs(height_num / height - 1) < 1e-8
P2 = crystal.a * D / bf
A = 2 * crystal.beta * P2
k_peak = wavenumber(crystal, D, omega)
near = [wavenumber(crystal, D * s, omega).imag for s in (0.001, 0.002)]
far = [wavenumber(crystal, D * s, omega).imag for s in (500, 1000)]
assert abs(near[1] / near[0] - 2) < 0.01 and abs(far[0] / far[1] - 2) < 0.01

# Constant entropy: curvature from the isentrope, strain held at its rest value.
T0, P0 = Tc - D, np.sqrt(P2)
coupling = crystal.q @ np.linalg.solve(crystal.C, crystal.q) * P2


def isentropic_force(P):
    T = T0 * np.exp(crystal.a * (P**2 - P2) / (2 * heat))
    return polar_force(crystal, Tc - T, P, coupling)


h = 1e-3 * P0
A_isentropic = (isentropic_force(P0 + h) - isentropic_force(P0 - h)) / (2 * h)
caloric = T0 * crystal.a**2 / heat
assert abs(A_isentropic / (A + caloric * P2) - 1) < 1e-4
D_ad, height_ad = search_peak(crystal, omega, added_per_P2=caloric)

# Wave tilted out of the plane normal to the polar axis.
eps_b = eps_rel * const.epsilon_0
tilt_equal = np.degrees(np.arcsin(np.sqrt(A * eps_b)))
D_tilt, height_tilt = search_peak(
    crystal, omega, added=np.sin(np.radians(1.0))**2 / eps_b)
along = wavenumber(crystal, D, omega, added=1 / eps_b).imag


def fluctuation_slope(stiffness):
    """Averaged quartic term of the one-loop relative change of stiffness.

    The shift of P0 and the cubic vertices, both larger below Tc and of
    opposite sign, are left out, so this is not the net change.
    """
    kk = np.geomspace(1e4, cutoff, 600)[:, None]
    u = np.geomspace(1e-6, 1, 2500)[None, :]
    integrand = kk**2 / (stiffness + gradient * kk**2 + u**2 / eps_b)**2
    integral = trapezoid(2 * trapezoid(integrand, u[0], axis=1), kk[:, 0])
    return 3 * crystal.beta * const.k * Tc / (4 * np.pi**2) * integral


fluctuation = fluctuation_slope(A)
log_coefficient = (3 * crystal.beta * const.k * Tc * np.sqrt(eps_b)
                   / (8 * np.pi * gradient**1.5))
growth = fluctuation_slope(A / 1e4) - fluctuation_slope(A / 1e2)
assert abs(growth / (log_coefficient * np.log(10)) - 1) < 0.02
strain_limit = 0.1 * abs(A - 1j * omega * crystal.L) / (2 * crystal.q[0])

print(f"simulation test: r = {toy_r:.4f}, peak omega tau = {factors[0]:.4f}")
print(f"  largest error Re k {100*sim_error_re:.2f} %, Im k {100*sim_error_im:.2f} %")
for s, km in zip(toy_distances, measured):
    print(f"  omega tau {relaxation_time(toy, s):.3f}: simulated Im k {km.imag:.5f},"
          f" formula {wavenumber(toy, s, 1.0).imag:.5f} (dimensionless)")
print(f"inputs: Tc {Tc:.0f} K, Curie constant {curie:.0f} K, a {crystal.a:.4e} J m/(C2 K)")
print(f"  beta {crystal.beta:.2e} J m5/C4, L {crystal.L:.1e} ohm m, rho {crystal.rho:.0f} kg/m3")
print(f"  C11 {crystal.C[0,0]/1e9:.0f} GPa, C12 {crystal.C[0,1]/1e9:.0f} GPa (C13, C23 same)")
print("  q1, q2, q3 =", crystal.q / 1e10, "in 1e10 J m/C2")
print(f"beta_f {bf:.4e} J m5/C4, r {r:.5f}, 1-r {1-r:.5f}")
print(f"sound speed fast {v:.1f} m/s, slow limit {v*np.sqrt(r):.1f} m/s")
print(f"P0 at 25 K below Tc {100*np.sqrt(crystal.a*25/bf):.2f} uC/cm2")
print(f"tau times distance {relaxation_time(crystal, 1.0)*1e12:.2f} ps K")
print("peak at 1 GHz:")
print(f"  omega {omega:.4e} rad/s, omega tau {peak_omega_tau(r):.4f}")
print(f"  distance below Tc {D*1e3:.2f} mK; from omega tau = 1: "
      f"{relaxation_time(crystal, 1.0)*omega*1e3:.2f} mK")
print(f"  tau {relaxation_time(crystal, D)*1e12:.1f} ps, P0 {100*P0:.4f} uC/cm2,"
      f" A {A:.3e} J m/C2")
print(f"  attenuation {height*dB_cm:.1f} dB/cm; weak-coupling height "
      f"{omega*(1-r)/(4*v)*dB_cm:.1f} dB/cm")
print(f"  amplitude decay length {1e6/height:.2f} um, wavelength "
      f"{2e6*np.pi/k_peak.real:.3f} um")
print("profile at 1 GHz: distance (mK), omega tau, attenuation (dB/cm), speed (m/s)")
for s in (0.1, 0.25, 0.5, 1, 2, 4, 10):
    kk = wavenumber(crystal, D * s, omega)
    print(f"  {D*s*1e3:9.2f} {omega*relaxation_time(crystal, D*s):8.4f}"
          f" {kk.imag*dB_cm:9.1f} {omega/kk.real:9.1f}")
print("peaks: frequency (MHz), distance (mK), attenuation (dB/cm)")
for MHz in (10, 100, 1000):
    w = 2e6 * np.pi * MHz
    print(f"  {MHz:5d} {peak_distance(crystal, w)*1e3:9.3f} {peak_height(crystal, w)*dB_cm:9.2f}")
print("neglected effects at the 1 GHz peak:")
print(f"  inputs: heat capacity {heat/1e6:.1f} MJ/(m3 K), conductivity {conductivity} W/(m K)")
print(f"  background permittivity {eps_rel:.0f}, gradient coefficient {gradient:.0e} J m3/C2")
print(f"  sixth-order coefficient {sextic:.0e} J m9/C6, cutoff {cutoff/1e9:.0f} per nm")
print(f"  heat diffusion k^2 D_th/omega {k_peak.real**2*conductivity/heat/omega:.2e}")
print(f"  adiabatic stiffening of A {100*caloric*P2/A:.2f} %")
print(f"  adiabatic peak: {D_ad*1e3:.2f} mK below Tc, {height_ad*dB_cm:.1f} dB/cm")
print(f"  tilt at which depolarizing stiffness equals A {tilt_equal:.2f} degrees")
print(f"  peak for 1 degree tilt: {D_tilt*1e3:.2f} mK, {height_tilt*dB_cm:.1f} dB/cm")
print(f"  wave along polar axis, same q1 and temperature {along*dB_cm:.4f} dB/cm")
print(f"  one-loop stiffness change, averaged quartic term only {100*fluctuation:.1f} %")
print(f"  sixth-order share of A {100*2*sextic*P2/crystal.beta:.2f} %,"
      f" gradient share {100*gradient*k_peak.real**2/A:.3f} %")
print(f"  strain amplitude for 10 % swing of P {strain_limit:.2e}")
print("done: every assertion held")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 181, in <module>
    amplitude = sp.solve(sp.simplify(gauss), f)[0]
                ~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~~^^^
IndexError: list index out of range
```

The author's reading of the failure: In the symbolic check of the depolarizing field, the unknown potential amplitude f was declared positive, but the true amplitude is imaginary because the potential is a quarter period out of phase with the polarization. The solver therefore discarded the only solution and returned an empty list. The next check had the same fault: its quadratic coefficient al was declared positive, though it is negative in the ordered phase. Both symbols are now declared without a sign; the physics, tested quantities and tolerances are unchanged.

Repair:

```diff
@@ -174,5 +174,7 @@
 
 # Depolarizing field of a plane wave at angle psi to the polar axis y.
-x, y, k, psi, eps, p, f = sp.symbols("x y k psi eps p f", positive=True)
+# The potential amplitude f is complex, so it carries no sign assumption.
+x, y, k, psi, eps, p = sp.symbols("x y k psi eps p", positive=True)
+f = sp.Symbol("f")
 wave = sp.exp(sp.I * k * (x * sp.sin(psi) + y * sp.cos(psi)))
 phi = f * wave
@@ -184,5 +186,7 @@
 
 # Curvature at equilibrium with a sixth-order term gamma P^6/6.
-al, be, ga, z = sp.symbols("al be ga z", positive=True)
+# The quadratic coefficient al is negative in the ordered phase.
+be, ga, z = sp.symbols("be ga z", positive=True)
+al = sp.Symbol("al")
 energy = al * z**2 / 2 + be * z**4 / 4 + ga * z**6 / 6
 al_rest = sp.solve(sp.diff(energy, z), al)[0]
```

Output now:

```
simulation test: r = 0.5996, peak omega tau = 0.6800
  largest error Re k 0.07 %, Im k 0.15 %
  omega tau 1.000: simulated Im k 0.07790, formula 0.07779 (dimensionless)
  omega tau 0.850: simulated Im k 0.08161, formula 0.08149 (dimensionless)
  omega tau 0.680: simulated Im k 0.08358, formula 0.08346 (dimensionless)
  omega tau 0.544: simulated Im k 0.08160, formula 0.08148 (dimensionless)
  omega tau 0.425: simulated Im k 0.07533, formula 0.07523 (dimensionless)
inputs: Tc 322 K, Curie constant 3200 K, a 3.5294e+07 J m/(C2 K)
  beta 1.10e+12 J m5/C4, L 2.0e-03 ohm m, rho 1700 kg/m3
  C11 30 GPa, C12 10 GPa (C13, C23 same)
  q1, q2, q3 = [ 4. -3.  1.] in 1e10 J m/C2
beta_f 8.4800e+11 J m5/C4, r 0.90303, 1-r 0.09697
sound speed fast 4200.8 m/s, slow limit 3992.0 m/s
P0 at 25 K below Tc 3.23 uC/cm2
tau times distance 21.84 ps K
peak at 1 GHz:
  omega 6.2832e+09 rad/s, omega tau 0.9263
  distance below Tc 148.15 mK; from omega tau = 1: 137.24 mK
  tau 147.4 ps, P0 0.2483 uC/cm2, A 1.357e+07 J m/C2
  attenuation 3397.6 dB/cm; weak-coupling height 3149.4 dB/cm
  amplitude decay length 25.56 um, wavelength 4.094 um
profile at 1 GHz: distance (mK), omega tau, attenuation (dB/cm), speed (m/s)
      14.82   9.2634     673.2    4198.7
      37.04   3.7054    1599.7    4187.9
      74.08   1.8527    2718.7    4157.3
     148.15   0.9263    3397.6    4093.7
     296.31   0.4632    2718.7    4032.1
     592.61   0.2316    1599.7    4003.7
    1481.54   0.0926     673.2    3993.9
peaks: frequency (MHz), distance (mK), attenuation (dB/cm)
     10     1.482     33.98
    100    14.815    339.76
   1000   148.154   3397.62
neglected effects at the 1 GHz peak:
  inputs: heat capacity 2.5 MJ/(m3 K), conductivity 0.6 W/(m K)
  background permittivity 5, gradient coefficient 2e-09 J m3/C2
  sixth-order coefficient 5e+14 J m9/C6, cutoff 5 per nm
  heat diffusion k^2 D_th/omega 9.00e-05
  adiabatic stiffening of A 7.29 %
  adiabatic peak: 137.34 mK below Tc, 3149.8 dB/cm
  tilt at which depolarizing stiffness equals A 1.40 degrees
  peak for 1 degree tilt: 168.90 mK, 2013.5 dB/cm
  wave along polar axis, same q1 and temperature 0.0021 dB/cm
  one-loop stiffness change, averaged quartic term only 15.7 %
  sixth-order share of A 0.56 %, gradient share 0.035 %
  strain amplitude for 10 % swing of P 2.31e-05
done: every assertion held
```
